# Hysteresis of a Landau ferroelectric under a fixed strain gradient: test program

```python
# Result under test: a fixed uniform strain gradient G moves both coercive
# fields of a Landau double-well ferroelectric by the same amount, -f*G:
#     Ec(+/-) = +/-Ec0 - f*G,   Ec0 = 2/(3*sqrt(3)) * |a| * sqrt(|a|/b)
# Energy density: F = a P^2/2 + b P^4/4 - E P - f G P   (a < 0, b > 0)
# P polarization (uC/cm2), E applied field (MV/cm), f flexocoupling (V),
# G strain gradient (1/nm). One MV/cm times one uC/cm2 is one J/cm3.
import math
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann, e as charge
from scipy.optimize import brentq, minimize_scalar

a, b = -0.036, 4.0e-5        # MV/cm per uC/cm2, MV/cm per (uC/cm2)^3
f_volt, gradient, thickness = 5.0, 1.0e-3, 20.0
V_PER_NM = 10.0             # one V/nm in MV/cm
SI_TO_FILM = 1.0e-10        # V m/C to (MV/cm)/(uC/cm2)


def coercive_formula(a_value):
    return 2 / (3 * math.sqrt(3)) * abs(a_value) * math.sqrt(abs(a_value) / b)


def stable_states(field, grad, a_value=a, sixth=0.0):
    """All local minima of the energy, found from its polynomial."""
    linear = -field - f_volt * grad * V_PER_NM
    energy = np.array([sixth / 6, 0, b / 4, 0, a_value / 2, linear, 0])
    slope = np.polyder(energy)
    roots = np.roots(slope)
    real = roots[np.abs(roots.imag) < 1e-6].real
    return np.sort(real[np.polyval(np.polyder(slope), real) > 0])


FIELD_STEP = 0.001
SWEEP = np.linspace(-1.2, 1.2, 2401)


def follow_loop(grad, a_value=a, sixth=0.0):
    """Follow the occupied minimum up and down; return Ec+, Ec-, area."""
    fields = np.concatenate([SWEEP, SWEEP[::-1]])
    state = stable_states(fields[0], grad, a_value, sixth)[0]
    path = []
    for field in fields:
        minima = stable_states(field, grad, a_value, sixth)
        state = minima[np.argmin(np.abs(minima - state))]
        path.append(state)
    path = np.array(path)
    flips = np.where(path[:-1] * path[1:] < 0)[0]
    assert len(flips) == 2
    upper, lower = (fields[flips] + fields[flips + 1]) / 2
    area = np.sum((fields[1:] + fields[:-1]) / 2 * np.diff(path))
    return upper, lower, area


p0 = math.sqrt(-a / b)
ec0 = coercive_formula(a)
flexo_field = f_volt * gradient * V_PER_NM
loop_area = 1.5 * a**2 / b

# Complete quasi-static loops for several gradients.
loops = {}
for factor in (0, 1, -4, 10):
    loops[factor] = follow_loop(factor * gradient)
    up, down, area = loops[factor]
    assert abs(up - (ec0 - factor * flexo_field)) < 0.6 * FIELD_STEP
    assert abs(down - (-ec0 - factor * flexo_field)) < 0.6 * FIELD_STEP
    # Each jump is located within one field step, which limits the area.
    assert abs(area - loop_area) < 0.15

# The rigid shift does not depend on the quartic form of the energy.
six_zero = follow_loop(0.0, sixth=1e-8)
six_bent = follow_loop(gradient, sixth=1e-8)
for before, after in zip(six_zero[:2], six_bent[:2]):
    assert abs(after - before + flexo_field) < 1.1 * FIELD_STEP

# States at E = 0 and the gradient at which bistability is lost when a and b
# are fixed. Electrostriction, which changes a locally, can keep a film bistable.
rem_minus, rem_plus = stable_states(0.0, gradient)
rem_shift = flexo_field / (2 * abs(a))
assert abs(rem_plus - p0 - rem_shift) < 0.05
assert abs(rem_minus + p0 - rem_shift) < 0.05
critical_gradient = ec0 / (f_volt * V_PER_NM)
assert len(stable_states(0.0, 0.95 * critical_gradient)) == 2
assert len(stable_states(0.0, 1.05 * critical_gradient)) == 1

# Relaxational dynamics; time is measured in units of rho/|a|.
AMPLITUDE, PERIOD = 0.8, 400.0


def ramp(t):
    if t < PERIOD / 2:
        return -AMPLITUDE + 4 * AMPLITUDE * t / PERIOD
    return 3 * AMPLITUDE - 4 * AMPLITUDE * t / PERIOD


def sinusoid(t):
    return -AMPLITUDE * math.cos(2 * math.pi * t / PERIOD)


def dynamic_coercive(drive):
    dt, pol, crossings = 0.02, -35.0, []

    def rate(t, p):
        return (drive(t) + flexo_field - a * p - b * p**3) / abs(a)

    for n in range(int(round(PERIOD / dt))):
        t = n * dt
        k1 = rate(t, pol)
        k2 = rate(t + dt / 2, pol + dt * k1 / 2)
        k3 = rate(t + dt / 2, pol + dt * k2 / 2)
        k4 = rate(t + dt, pol + dt * k3)
        new = pol + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if pol * new < 0:
            crossings.append(drive(t + dt * pol / (pol - new)))
        pol = new
    assert len(crossings) == 2
    return crossings


ramp_up, ramp_down = dynamic_coercive(ramp)
sine_up, sine_down = dynamic_coercive(sinusoid)
ramp_mid, sine_mid = (ramp_up + ramp_down) / 2, (sine_up + sine_down) / 2
assert abs(ramp_mid + flexo_field) < 1e-5
assert (ramp_up - ramp_down) / 2 > ec0 + 0.01
assert abs(sine_mid + flexo_field) > 1e-3

# Electrostriction: local a changes by 2*q*u(z), with zero mean strain.
# Layers share one displacement; background permittivity sets stiffness.
q_si, background = 1.0e10, 7.0
q_film = q_si * SI_TO_FILM
stiffness = SI_TO_FILM / (epsilon_0 * background)
depth = ((np.arange(40) + 0.5) / 40 - 0.5) * thickness
a_local = a + 2 * q_film * gradient * depth


def layered_field(x):
    pol = x / (stiffness + a_local)
    for _ in range(20):
        residual = (stiffness + a_local) * pol + b * pol**3 - x
        pol = pol - residual / (stiffness + a_local + 3 * b * pol**2)
    return x - flexo_field - stiffness * np.mean(pol)


edge = stiffness * p0
opts = {"xatol": 1e-7}
layer_up = -minimize_scalar(lambda x: -layered_field(x), bounds=(-edge, 0),
                            method="bounded", options=opts).fun
layer_down = minimize_scalar(layered_field, bounds=(0, edge),
                             method="bounded", options=opts).fun
layer_half = (layer_up - layer_down) / 2
layer_mid = (layer_up + layer_down) / 2
second_order = coercive_formula(a - np.var(a_local) / stiffness)
assert abs(layer_mid + flexo_field) < 1e-6
assert abs(layer_half / second_order - 1) < 1e-3

# Other neglected effects, sized with rough typical inputs.
mean_strain = 1.0e-3
ec_strain = coercive_formula(a + 2 * q_film * mean_strain)
screening = 0.02            # nm, both electrodes together
a_screen = a + SI_TO_FILM * screening / (epsilon_0 * thickness)
ec_screen = coercive_formula(a_screen)
screen_up, screen_down, _ = follow_loop(gradient, a_value=a_screen)
assert abs(screen_up - ec_screen + flexo_field) < 0.6 * FIELD_STEP
assert abs(screen_down + ec_screen + flexo_field) < 0.6 * FIELD_STEP
work_difference = 0.1       # eV
work_field = work_difference / thickness * V_PER_NM
curie_constant, warming, temperature = 1.5e5, 10.0, 300.0
ec_warm = coercive_formula(
    a + SI_TO_FILM * warming / (epsilon_0 * curie_constant))
breakdown = 2.0             # MV/cm


def barrier(h):
    """Energy density between metastable minimum and saddle, J/cm3."""
    well, saddle, _ = np.sort(np.roots([b, 0, a, -h]).real)
    value = lambda p: a * p**2 / 2 + b * p**4 / 4 - h * p
    return value(saddle) - value(well)


assert abs(barrier(0.0) - a**2 / (4 * b)) < 1e-9
column_side = 5.0
column_volume = column_side**2 * thickness * 1e-27
joule = 1e6 * column_volume
thermal = 25 * k_boltzmann * temperature
ec_thermal = brentq(lambda h: barrier(h) * joule - thermal, 0, 0.9999 * ec0)


def percent(value):
    return 100 * (value / ec0 - 1)


print(f"a = {a:.3f} (MV/cm)/(uC/cm2); b = {b:.1e} (MV/cm)/(uC/cm2)^3")
print(f"flexocoupling f = {f_volt:.1f} V; gradient G = {gradient:.4f} 1/nm")
print(f"film thickness = {thickness:.1f} nm")
print(f"strain at the two faces = +/-{50 * gradient * thickness:.2f} %")
print(f"spontaneous polarization P0 = {p0:.2f} uC/cm2")
print(f"P at loss of stability, size = {p0 / math.sqrt(3):.2f} uC/cm2")
print(f"P after the jump, size = {2 * p0 / math.sqrt(3):.2f} uC/cm2")
print(f"coercive field without gradient Ec0 = {ec0:.4f} MV/cm")
print(f"flexocoupling field fG = {flexo_field:.4f} MV/cm")
print(f"formula Ec+ = {ec0 - flexo_field:.4f} MV/cm")
print(f"formula Ec- = {-ec0 - flexo_field:.4f} MV/cm")
print(f"field step of followed loops = {FIELD_STEP:.4f} MV/cm")
for factor, (up, down, area) in loops.items():
    print(f"loop G = {factor * gradient:+.3f} 1/nm: Ec+ = {up:+.4f}, "
          f"Ec- = {down:+.4f} MV/cm, area = {area:.2f} J/cm3")
print(f"formula loop area = {loop_area:.2f} J/cm3")
print(f"sixth-order energy, G = 0: Ec+ = {six_zero[0]:+.4f}, "
      f"Ec- = {six_zero[1]:+.4f} MV/cm")
print(f"sixth-order energy, with G: Ec+ = {six_bent[0]:+.4f}, "
      f"Ec- = {six_bent[1]:+.4f} MV/cm")
print(f"remanent P = {rem_plus:+.3f} and {rem_minus:+.3f} uC/cm2")
print(f"first-order remanent shift = {rem_shift:.3f} uC/cm2")
print(f"gradient that removes bistability at fixed a, b = {critical_gradient:.5f} 1/nm")
print(f"drive: amplitude {AMPLITUDE:.2f} MV/cm, period {PERIOD:.0f} rho/|a|")
print(f"ramp: Ec+ = {ramp_up:+.4f}, Ec- = {ramp_down:+.4f}, "
      f"midpoint = {ramp_mid:+.5f} MV/cm")
print(f"sinusoid: Ec+ = {sine_up:+.4f}, Ec- = {sine_down:+.4f}, "
      f"midpoint = {sine_mid:+.5f} MV/cm")
print(f"electrostriction q = {q_si:.1e} V m/C; background eps = "
      f"{background:.1f}")
print(f"change of a at the faces = +/-{q_film * gradient * thickness:.4f} "
      "(MV/cm)/(uC/cm2)")
print(f"layered film: midpoint = {layer_mid:+.5f} MV/cm, "
      f"half-width change = {percent(layer_half):+.2f} %")
print(f"mean tensile strain {100 * mean_strain:.2f} %: half-width change = "
      f"{percent(ec_strain):+.1f} %")
print(f"total screening length {screening:.3f} nm: half-width = "
      f"{ec_screen:.4f} MV/cm, change = {percent(ec_screen):+.1f} %")
print(f"loop with screening: Ec+ = {screen_up:+.4f}, "
      f"Ec- = {screen_down:+.4f} MV/cm")
print(f"work-function difference {work_difference:.2f} eV: bias size = "
      f"{work_field:.4f} MV/cm")
print(f"barrier density at zero total field E + fG = {barrier(0.0):.2f} J/cm3")
print(f"free column {column_side:.0f} x {column_side:.0f} x "
      f"{thickness:.0f} nm: barrier at zero total field = "
      f"{barrier(0.0) * joule / charge:.2f} eV")
print(f"25 kT at {temperature:.0f} K = {thermal / charge:.3f} eV")
print(f"half-width when column barrier is 25 kT = {ec_thermal:.4f} MV/cm, "
      f"change = {percent(ec_thermal):+.1f} %")
print(f"Curie constant {curie_constant:.1e} K, warming {warming:.0f} K: "
      f"half-width change = {percent(ec_warm):+.1f} %")
print(f"rough breakdown field = {breakdown:.1f} MV/cm; drive uses "
      f"{100 * AMPLITUDE / breakdown:.0f} % of it")
print(f"drive voltage amplitude = {AMPLITUDE * thickness / V_PER_NM:.2f} V")
print("verified")
```

It prints:

```
a = -0.036 (MV/cm)/(uC/cm2); b = 4.0e-05 (MV/cm)/(uC/cm2)^3
flexocoupling f = 5.0 V; gradient G = 0.0010 1/nm
film thickness = 20.0 nm
strain at the two faces = +/-1.00 %
spontaneous polarization P0 = 30.00 uC/cm2
P at loss of stability, size = 17.32 uC/cm2
P after the jump, size = 34.64 uC/cm2
coercive field without gradient Ec0 = 0.4157 MV/cm
flexocoupling field fG = 0.0500 MV/cm
formula Ec+ = 0.3657 MV/cm
formula Ec- = -0.4657 MV/cm
field step of followed loops = 0.0010 MV/cm
loop G = +0.000 1/nm: Ec+ = +0.4155, Ec- = -0.4155 MV/cm, area = 48.58 J/cm3
loop G = +0.001 1/nm: Ec+ = +0.3655, Ec- = -0.4655 MV/cm, area = 48.58 J/cm3
loop G = -0.004 1/nm: Ec+ = +0.6155, Ec- = -0.2155 MV/cm, area = 48.58 J/cm3
loop G = +0.010 1/nm: Ec+ = -0.0845, Ec- = -0.9155 MV/cm, area = 48.58 J/cm3
formula loop area = 48.60 J/cm3
sixth-order energy, G = 0: Ec+ = +0.4025, Ec- = -0.4025 MV/cm
sixth-order energy, with G: Ec+ = +0.3525, Ec- = -0.4525 MV/cm
remanent P = +30.672 and -29.280 uC/cm2
first-order remanent shift = 0.694 uC/cm2
gradient that removes bistability at fixed a, b = 0.00831 1/nm
drive: amplitude 0.80 MV/cm, period 400 rho/|a|
ramp: Ec+ = +0.4398, Ec- = -0.5398, midpoint = -0.05000 MV/cm
sinusoid: Ec+ = +0.4546, Ec- = -0.5487, midpoint = -0.04706 MV/cm
electrostriction q = 1.0e+10 V m/C; background eps = 7.0
change of a at the faces = +/-0.0200 (MV/cm)/(uC/cm2)
layered film: midpoint = -0.05000 MV/cm, half-width change = +0.34 %
mean tensile strain 0.10 %: half-width change = -8.2 %
total screening length 0.020 nm: half-width = 0.2363 MV/cm, change = -43.1 %
loop with screening: Ec+ = +0.1865, Ec- = -0.2865 MV/cm
work-function difference 0.10 eV: bias size = 0.0500 MV/cm
barrier density at zero total field E + fG = 8.10 J/cm3
free column 5 x 5 x 20 nm: barrier at zero total field = 25.28 eV
25 kT at 300 K = 0.646 eV
half-width when column barrier is 25 kT = 0.3789 MV/cm, change = -8.9 %
Curie constant 1.5e+05 K, warming 10 K: half-width change = -3.1 %
rough breakdown field = 2.0 MV/cm; drive uses 40 % of it
drive voltage amplitude = 1.60 V
verified
```
